# Half-Occupied Eigenvalues, Removal Energies and DFT-1/2 at Semiconductor Contacts, part 2

The problem is to carry a result for the half-occupied level of an atom over to a semiconductor and its contact with a metal. Hartree atomic units are used unless another unit is shown.

Let one electron's occupation $n$ run from 0 to 1, with self-consistent energy $E(n)$ and eigenvalue $\varepsilon(n)$. Janak's theorem states that $dE/dn=\varepsilon(n)$. If the self-consistent solution follows one smooth branch and $E$ has three continuous derivatives, there is a number $\xi$ between 0 and 1 such that

$$
E(1)-E(0)=\varepsilon(\tfrac12)+\frac{1}{24}E'''(\xi). \tag{1}
$$

The half-occupied eigenvalue thus equals the removal difference when $E$ is quadratic in $n$. The ionization energy is $E(0)-E(1)$.

The example is the As atom with half an electron removed from 4p, in a nonrelativistic local-density calculation with a spherical density, unpolarized in spin unless stated. The basis is def2-TZVP; a large uncontracted basis serves as a check. The midpoint error, the last term of Eq. (1), has magnitude 0.04 eV in the first basis and 0.06 eV in the second. The listed energy slope is a central difference of total energies at hole fractions 0.45 and 0.55. The predicted cubic remainder is $\varepsilon''(\tfrac12)/24$, from eigenvalues at hole fractions 1/4, 1/2 and 3/4.

The change of the Kohn-Sham potential caused by the half-hole is

$$
\Delta V(\mathbf r)=V_{\rm KS}^{\rm half\ hole}(\mathbf r)-V_{\rm KS}^{\rm neutral}(\mathbf r).
$$

To first order, $\varepsilon(\tfrac12)-\varepsilon(1)=\langle\phi|\Delta V|\phi\rangle$ with the neutral 4p orbital $\phi$. Averaging this expectation over the neutral and half-hole orbitals is correct through second order. Far outside the atom, the Hartree part of $\Delta V$ is $-1/(2r)$.

### Why a Bloch state needs an added assumption

Consider a hole spread over $M$ equal cells. Removing half an electron changes the charge by $1/(2M)$ per cell. If the local potential responds smoothly, its change is of order $1/M$, and so is the eigenvalue shift. In a charged crystal this statement assumes a neutralizing background that fixes the average electrostatic potential.

A solvable ring makes the response explicit. Each cell has sites A and B with energies $+\Delta$ and $-\Delta$, nearest-neighbour hopping $-t$, and mean-field potential $Un_A$ or $Un_B$. Take $M$ even and $M$ electrons of one spin. At the zone boundary, the two hopping paths between A and B cancel. When $\delta=\Delta-U(n_B-n_A)/2$ is positive, the highest filled state is on B and has energy

$$
\varepsilon_v=-\Delta+Un_B .
$$

Now remove half of this electron. Let $\eta$ denote the resulting change of $n_B-n_A$. The direct change is $-1/(2M)$. The other filled states respond to the changed level splitting with a susceptibility $\chi>0$:

$$
\eta=-\frac1{2M}+\chi\left(-\frac U2\eta\right)
\quad\Longrightarrow\quad
\eta=-\frac{1}{2M(1+U\chi/2)} .
$$

The sum $n_A+n_B$ changes by $-1/(2M)$. Since $n_B$ is half the sum plus half the difference,

$$
\delta\varepsilon_v=-\frac{U}{4M}\left[1+\frac1{1+U\chi/2}\right]. \tag{5}
$$

As $M$ grows, $\chi$ tends to a finite integral because the gap stays open. The shift therefore vanishes as $1/M$ in this model. For $\Delta=t=U=1$ eV, self-consistent rings of 8, 16 and 32 cells give shift magnitudes of 0.0572, 0.0286 and 0.0143 eV. Each doubling of the ring halves the shift. For these parameters the large-$M$ susceptibility is $\chi=0.415$ eV$^{-1}$, and Eq. (5) gives a magnitude of $0.457\ {\rm eV}/M$, in agreement with the three rings.

Janak's theorem has not failed. For the extended state, the removal difference itself approaches the ordinary edge eigenvalue. The theorem thus supplies no gap opening for an infinite crystal treated with this smooth mean field.

### The DFT-1/2 ansatz

DFT-1/2 makes a different physical choice. It represents the hole at the valence edge by an atom-like half-hole, and adds its potential at every equivalent site:

$$
V_{\rm add}(\mathbf r)=\sum_{\mathbf R}\Theta(|\mathbf r-\mathbf R|)\,\Delta V(|\mathbf r-\mathbf R|).
$$

For the example, $\mathbf R$ runs over the As sites. The trimming function is

$$
\Theta(r)=\left[1-(r/r_c)^8\right]^3\quad(r<r_c),\qquad \Theta(r)=0\quad(r\ge r_c).
$$

Trimming is necessary because the tails add up. The contribution of sites out to distance $L$ grows as $\int^L r^2(1/r)\,dr$, or as $L^2$. In use, $r_c$ is chosen to make the semiconductor gap extremal. That choice is part of the ansatz and does not follow from Eq. (1).

The atomic theorem motivates the form and strength of the correction: half a hole, not a whole one, matches the removal energy through quadratic order. The localization of the hole and its repetition in every cell are additional assumptions. They are plausible for a valence edge with strong anion p character, and the argument gives no reason to trust them for a band whose hole has a different character.

To first order, a band edge with normalized state $\psi$ moves by $\langle\psi|V_{\rm add}|\psi\rangle$. A state with uniform density feels the cell average. For a zinc-blende cell with the rough GaAs lattice length $a=0.565$ nm, the volume per As atom is $\Omega=a^3/4$, and the average is

$$
a_c=\frac{4\pi}{\Omega}\int_0^{r_c}r^2\Theta(r)\Delta V(r)\,dr=-1.66\ {\rm eV}
$$

for the chosen $r_c=0.20$ nm. This radius has not been optimized for a GaAs crystal, and the average depends strongly on it: changing $r_c$ by 0.02 nm either way moves $a_c$ by about 0.4 eV, which at fixed gap opening moves the final barrier below by 0.03 to 0.04 eV. The atomic 4p orbital feels $-3.12$ eV from one trimmed potential. In the large uncontracted basis these two values become less negative by 0.05 and 0.13 eV; the change in the cell average alters the final barrier below by less than 0.01 eV. A state concentrated near As is thus lowered more than a uniform state, which is the sign needed to open the gap. The difference between these two values is not a calculated gap opening, since neither state is a GaAs band-edge state.

### Edges and barriers

Let $E_F$ be the metal Fermi level and define the barriers for holes and electrons as

$$
\phi_p=E_F-E_v,\qquad \phi_n=E_c-E_F,\qquad \phi_p+\phi_n=E_g .
$$

Let $a_v$ and $a_c$ be the shifts of the valence and conduction edges when the interface dipole is frozen. The gap opens by $g=a_c-a_v$.

The example uses round model parameters: a semilocal gap of 0.50 eV, an initial hole barrier of 0.20 eV and a gap opening $g=0.90$ eV. Taking the cell average as the conduction shift gives $a_v=-1.6633-0.9000=-2.5633$ eV. With a frozen dipole the hole barrier would be $0.20+2.56=2.76$ eV. This exceeds the corrected gap of 1.40 eV and would put the conduction edge 1.36 eV below the Fermi level. Such a lineup would drive electrons across the interface, so the frozen dipole cannot be kept.

**Proposition.** Let interface states have constant density $D$ per energy and area, and let their neutrality level $E_N$ lie at a fixed fraction $s$ of the gap above $E_v$. Let their charge be separated from its image in the metal by thickness $d$ and permittivity $\epsilon_i$. If changes of depletion charge are neglected, then

$$
\phi_p'=\phi_p+s g-\gamma a_N,\qquad
\gamma=\frac1{1+\kappa},\qquad
\kappa=\frac{e^2Dd}{\epsilon_i}, \tag{6}
$$

where $a_N=(1-s)a_v+s a_c$.

**Proof.** Since $E_N=(1-s)E_v+sE_c$, its frozen-dipole shift is $a_N$. Let $X$ be the further rise of all semiconductor levels due to the changed dipole. Filling of the interface states is set by $E_F-E_N$, so the added number of electrons per area is

$$
\Delta N=-D(a_N+X).
$$

Electrons added on the semiconductor side raise the electron energies there by $X=e^2d\,\Delta N/\epsilon_i$. Thus

$$
X=-\kappa(a_N+X)
\quad\Longrightarrow\quad
X=-\frac{\kappa}{1+\kappa}a_N=-(1-\gamma)a_N .
$$

The valence edge moves by $a_v+X$. From the definition of $a_N$, $a_v=a_N-sg$. Therefore

$$
\phi_p'=\phi_p-a_v-X
=\phi_p-a_N+sg+(1-\gamma)a_N
=\phi_p+sg-\gamma a_N .\qquad\square
$$

For very dense interface states, $\gamma\to0$: the common shift is screened, and the gap opening is divided in the ratio set by the neutrality level. For $D\to0$, $\gamma\to1$ and the frozen-dipole result returns.

### The contact in numbers

Take $s=0.40$, $D=4\times10^{14}$ eV$^{-1}$cm$^{-2}$, $d=0.30$ nm and relative permittivity 2.0 in the interface layer. These give $\kappa=10.86$ and $\gamma=0.0843$. The neutrality level moves by

$$
a_N=0.60(-2.5633)+0.40(-1.6633)=-2.203\ {\rm eV}.
$$

The dipole returns 2.02 eV of this shift, and Eq. (6) gives

$$
\phi_p'=0.20+0.40(0.90)+0.0843(2.203)=0.75\ {\rm eV},
$$

$$
\phi_n'=1.40-0.75=0.65\ {\rm eV}.
$$

The last term in $\phi_p'$, 0.19 eV, is what remains of the large shift. The dipole change corresponds to a mean field of 67 MV/cm across the 0.30 nm layer, far above the breakdown field of a bulk insulator. It is the model's response to the added potential and should not be read as the field in a real contact. If the common shift $a_c$ is halved with $g$ held fixed, $\phi_p'$ falls to 0.68 eV. The trimmed potential therefore affects the barrier even when the gap is fixed. In a first-principles contact, the bulk shifts should not be pasted onto a finished lineup; the added potential has to be present while the interface density is made self-consistent.

Several omitted effects can be sized for electrons at 300 K. Take a donor density $N=10^{17}$ cm$^{-3}$ and rough GaAs values: relative permittivity 13 and an isotropic electron mass of $0.067\,m_e$. The donor density is 0.23 of the effective conduction-band density $N_c$. The nondegenerate relation $V_b=\phi_n'/e-(k_BT/e)\ln(N_c/N)$ gives a band bending of 0.62 V. In a uniformly doped depletion layer of permittivity $\epsilon$, the field falls linearly from $F$ to zero over the width $W=\epsilon F/(eN)$. Since $V_b=FW/2$,

$$
F=\sqrt{\frac{2eNV_b}{\epsilon}}=0.13\ {\rm MV/cm},\qquad W=94\ {\rm nm}.
$$

The carrier tail at the inner edge of the layer is neglected here; it would shorten $W$ by about 2 nm. The image force and this field give an electron energy $-e^2/(16\pi\epsilon x)-eFx$ relative to the barrier. Its derivative vanishes at $x_m=\sqrt{e/(16\pi\epsilon F)}$, where the two terms are equal. The barrier is lowered by $2eFx_m=e\sqrt{eF/(4\pi\epsilon)}$, or 0.04 eV. The tunnelling energy $E_{00}=(e\hbar/2)\sqrt{N/(m\epsilon)}$ is 0.006 eV, about a quarter of the thermal energy 0.026 eV. Electrons therefore cross mainly after thermal excitation to energies near the top of the barrier. This estimate does not separate passage over the top from tunnelling through its thin upper part.

Set beside a real metal/n-GaAs contact, the corrected gap is close to the room-temperature gap of GaAs, roughly 1.4 eV, because the opening was chosen as an input. Electron barriers near 0.8 eV are typical as a rough figure, so 0.65 eV is somewhat low. A rough spin-orbit splitting of 0.34 eV would raise the valence edge by one third, 0.11 eV, and lower $\phi_p'$ by that amount if the other levels were held fixed. With the neutrality level and the dipole responding as in Eq. (6), the narrowing is shared: $\phi_p'$ falls by 0.05 eV and $\phi_n'$ by 0.06 eV. Thermal gap narrowing between 0 and 300 K is roughly 0.1 eV. Real interfaces also depart from the uniform layer of states assumed here through defects and reaction products. With the other inputs fixed, halving $D$ changes $\phi_n'$ to 0.50 eV and doubling it gives 0.74 eV. Both values follow from Eq. (6), and their spread exceeds the midpoint error of the atom, 0.04 to 0.06 eV depending on the basis. The comparison does not size the error of the localized-hole ansatz, which enters the barrier through $a_c$ and $g$.

## Computed results

```
As atom: spherical nonrelativistic LDA, def2-TZVP
E(1)-E(0), 4p removal difference: -0.342982 Ha
Ionization energy: 9.3330 eV
4p eigenvalue, no hole: -0.192730 Ha
4p eigenvalue, half hole: -0.341529 Ha
4p eigenvalue, full hole: -0.499032 Ha
Energy slope at half hole: -0.341543 Ha
Midpoint remainder: -0.001453 Ha
Predicted cubic remainder: -0.001456 Ha
Spin-polarized ionization energy: 9.9759 eV
Spin-polarized half-hole eigenvalue: -0.365252 Ha
Half-hole eigenvalue shift: -0.148798 Ha
First-order shift from matrices: -0.147511 Ha
First-order shift from radial potential: -0.147512 Ha
Two-orbital average shift: -0.148766 Ha
r times half-hole potential at 20 bohr: -0.5000 Ha bohr
Ring edge shift magnitude, 8 cells: 0.057247 eV
Ring edge shift magnitude, 16 cells: 0.028582 eV
Ring edge shift magnitude, 32 cells: 0.014287 eV
Rough GaAs lattice length: 0.565 nm
Chosen trimming radius: 0.20 nm
Cell average of trimmed potential: -1.6633 eV
Trimmed shift in atomic 4p orbital: -3.1235 eV
Input semilocal gap: 0.50 eV
Input semilocal p barrier: 0.20 eV
Input gap opening: 0.90 eV
Neutral-level fraction of gap: 0.40
Interface-state density: 4.0e+14 eV^-1 cm^-2
Interface-layer thickness: 0.30 nm
Interface-layer relative permittivity: 2.0
Interface response kappa: 10.8571
Unscreened fraction gamma: 0.0843
Responding dipole step: 2.0174 eV
p barrier with frozen dipole: 2.7633 eV
Corrected gap: 1.40 eV
Corrected p barrier: 0.7458 eV
Corrected n barrier: 0.6542 eV
p barrier if common shift is halved: 0.6757 eV
Temperature: 300 K; donor density: 1.0e+17 cm^-3
Rough relative permittivity: 13.0; electron mass: 0.067 m_e
Donor density / conduction-band density: 0.2298
Band bending: 0.6162 eV
Depletion width: 94.09 nm
Maximum depletion field: 0.1310 MV/cm
Image-force lowering: 0.0381 eV
Tunnelling energy E00: 0.00629 eV
Thermal energy: 0.02585 eV
Valence-edge rise from rough spin-orbit splitting: 0.1133 eV
Rough thermal gap narrowing, 0 to 300 K: 0.10 eV
```
